Dephasing of a Breit-Wigner level by a Büttiker voltage probe, part 2

An electronic level of energy E0 lies between contacts L and R. A probe φ takes in electrons and returns them without phase memory, with no net current. How does this dephasing change the transmission and the current?

The electrons do not interact, and there is no magnetic field. With ε = E − E0, the widths Γ_L, Γ_R and Γ_φ are ħ times the escape rates, taken as constant in energy, and

Γ0 = Γ_L + Γ_R,

Γ = Γ0 + Γ_φ.

T_ij = T_ji is the probability, for one spin, that an electron arriving in lead j leaves in a different lead i. The occupation of lead i is f_i, and e is positive. If the probe current vanishes at each energy (the energy-resolved probe), part 6 gives

f_φ = (Γ_L f_L + Γ_R f_R)/Γ0,

T_tot = T_LR + T_Lφ T_φR/(T_Lφ + T_φR).

For the single level this total transmission is

T_tot = (Γ_LΓ_R/Γ0) · Γ/(ε² + Γ²/4).

Its full width at half maximum is Γ, and its peak is 4Γ_LΓ_R/(Γ0Γ). The coherent line, without the probe, has width Γ0 and peak 4Γ_LΓ_R/Γ0². The two lines cross at

|ε| = √(ΓΓ0)/2.

The direct share, from electrons that never visit the probe, is

T_LR/T_tot = Γ0/Γ.

By part 9, lead j supplies a share Γ_j/Γ of the level weight, and the area does not depend on Γ_φ:

∫ T_tot dE = 2πΓ_LΓ_R/Γ0.

The current from L, with both spins, is

I_L = (2e/h) ∫ T_tot(f_L − f_R) dE.

A Fermi probe, with one chemical potential and zero total current, gives the same current for constant widths.

The closing numerical list also includes two earlier checks. The lattice test used chains with hopping energy t = 5000 meV. The probe test used the diode widths at 300 K with Γ_φ = 4 meV; its counterexample multiplied Γ_L by 1/[1 + exp(−ε/5 meV)].

### 13. Which measurement sees the peak, and which the area

For a small bias V, f_L − f_R = eV(−∂f/∂E). The conductance is

G = (2e²/h) ∫ T_tot(−∂f/∂E) dE.

At temperature Θ with k_BΘ ≪ Γ, the derivative is narrow and G = (2e²/h)T_tot(μ). With μ at the level, and k_BΘ small compared with Γ0 as well, attaching the probe multiplies the conductance by Γ0/Γ. In the opposite regime, k_BΘ ≫ Γ, the derivative is nearly constant across the central part of the line. For μ = E0 its value there is 1/(4k_BΘ), and to leading order

G ≈ (2e²/h)(1/4k_BΘ)(2πΓ_LΓ_R/Γ0).

The probe strength has dropped out at this order. The correction is of first order in Γ/k_BΘ: for the widths of part 14 at 300 K, where k_BΘ is about 4Γ, the probe still lowers G by 4%. A warm measurement of one resonance thus sees the area, and a cold one sees the height.

A large bias can also collect the area. Suppose L is full and R is empty over the whole line. Then

I = (2e/h)(2πΓ_LΓ_R/Γ0) = (2e/ħ)Γ_LΓ_R/Γ0.

The occupation of the level explains this expression. Part 9 showed that lead j supplies a share Γ_j/Γ of the level weight. With the energy-resolved probe the occupation is

n = (Γ_L f_L + Γ_R f_R + Γ_φ f_φ)/Γ.

Since Γ_L f_L + Γ_R f_R = Γ0 f_φ, this is n = f_φ. For f_L = 1 and f_R = 0 it equals Γ_L/Γ0. Electrons leave to the right at rate Γ_R/ħ, so two spins carry 2e(Γ_L/Γ0)(Γ_R/ħ), the current just found. The probe changes neither the filling nor the exit rate to R.

### 14. Contact widths of a layered diode

Consider a GaAs well 5 nm wide between AlGaAs barriers of 3 nm on the left and 4 nm on the right. The barrier height is 250 meV. The effective masses are 0.067 electron masses in the well and contacts and 0.092 in the barriers. These are rough typical parameters. The contacts are first taken at equal potential.

In a layer of potential U and mass m, let q = √[2m(E − U)]/ħ. The wavefunction ψ and χ = ψ′/m are continuous at each interface, which keeps both the wave and its flux continuous. Since ψ″ = −q²ψ, crossing a thickness d gives

ψ(x+d) = cos(qd) ψ(x) + (m/q) sin(qd) χ(x),

χ(x+d) = −(q/m) sin(qd) ψ(x) + cos(qd) χ(x).

Incoming and reflected waves on the left, with an outgoing wave on the right, fix the two unknown amplitudes. The computed coherent line peaks at 75.5 meV with height 0.6732 and full width 2.303 meV. The width is Γ0. The height gives 4Γ_LΓ_R/Γ0² = 0.6732, and then

(Γ_L − Γ_R)² = Γ0² − 4Γ_LΓ_R = Γ0²(1 − 0.6732),

Γ_L − Γ_R = 2.303 × 0.5717 = 1.317 meV.

The thinner left barrier has the larger width. Half the sum and half the difference give

Γ_L = (2.303 + 1.317)/2 = 1.810 meV,

Γ_R = (2.303 − 1.317)/2 = 0.493 meV.

Choose Γ_φ = 4 meV, or ħ/Γ_φ = 0.165 ps. Then Γ = 6.303 meV and Γ0/Γ = 0.365. The predicted total peak is 0.6732 × 0.365 = 0.246. The direct part contributes 0.365 × 0.246 = 0.090 of it. The area is

2π × 1.810 × 0.493/2.303 = 2.43 meV.

The direct part holds 0.89 meV of this area. The coherent and dephased curves cross at √(2.303 × 6.303)/2 = 1.90 meV from resonance.

### 15. Dephasing inside the layers

The single-level formula can be compared with a calculation that keeps the layers. Add a potential −iη inside the well. From iħ∂ψ/∂τ = (H − iη)ψ, with τ the time, |ψ|² in the well is lost at rate 2η/ħ. If a fraction P of the resonant state lies in the well, the absorption width is

Γ_φ = 2ηP.

For an isolated well of width w the ground state is cos(kx) inside and decays as exp(−κ|x|) outside. Continuity of ψ and ψ′/m requires (k/m_w)tan(kw/2) = κ/m_b, where m_w and m_b are the well and barrier masses. The squared wavefunction integrates to w/2 + sin(kw)/(2k) inside and, over both sides, to cos²(kw/2)/κ outside. Their values give P = 0.869, and η = 4/(2 × 0.869) = 2.30 meV.

For arrival from side L or R, the absorbed probability is A_i = 1 − T − R_i, where T is the direct transmission and R_i the reflection. Returning the absorbed electrons with zero net probe current gives, by part 6,

T_tot = T + A_LA_R/(A_L + A_R).

The layered calculation gives a peak of 0.245, a width of 6.36 meV and A_L/A_R = 3.667 at the peak. The single-level values are 0.246, 6.30 meV and Γ_L/Γ_R = 3.670. The relative differences are below 1%.

In a window from −X to X around the level, the formula keeps the fraction

(1/2π) ∫ Γ dε/(ε² + Γ²/4) = (2/π) arctan(2X/Γ)

of the full area. For X = 20 meV the predicted areas are 2.35 meV without the probe and 2.19 meV with it. The layered calculation gives 2.37 and 2.22 meV. The windowed area falls because the broader line has more weight outside the window. The device areas are about 1% above the formula in both cases. The cause of this small difference was not isolated.

### 16. Current density

In a planar diode, assume that momentum along the layers is conserved and that the probe current vanishes for each such momentum. The different mass in the barriers makes the transmission depend somewhat on this momentum. Neglect that dependence, so that T_tot depends only on the energy of motion across the layers. The area element 2πk dk and E_∥ = ħ²k²/(2m) give, with two spins,

2 d²k/(2π)² → (m/πħ²) dE_∥

states per unit area. Let E_z be the energy of motion across the layers, measured from the emitter band edge. With an empty collector,

J = (e/h)(m/πħ²) ∫ dE_z T_tot(E_z) ∫ dE_∥ f(E_z + E_∥).

At zero temperature the inner integral is E_F − E_z for E_z below the Fermi level E_F. Since h = 2πħ,

J = (em/2π²ħ³) ∫ T_tot(E_z)(E_F − E_z) dE_z.

Take E_F = 40 meV and a level at 20 meV, and keep the widths found at zero field. The integration runs 20 meV to either side of the level. There E_F − E_z = 20 meV − ε, and the odd term −ε integrates to zero. If the whole area counted, the current would be

J_full = (em/2π²ħ³)(20 meV)(2πΓ_LΓ_R/Γ0) = e n_w Γ_R/ħ,

n_w = (m/πħ²)(20 meV)(Γ_L/Γ0).

Here n_w is the electron density stored in the well. With the zero-field widths it is 4.40 × 10¹¹ cm⁻². The exit time to the right is ħ/Γ_R = 0.1646 ps × 4/0.493 = 1.335 ps. Thus

J_full = (1.602 × 10⁻¹⁹ C)(4.40 × 10¹¹ cm⁻²)/(1.335 × 10⁻¹² s) = 5.28 × 10⁴ A/cm².

The finite window keeps 96.3% of this for the coherent line and 90.0% for the dephased one. The currents are 5.09 × 10⁴ and 4.76 × 10⁴ A/cm². Dephasing lowers the transmission peak by 63%, but this current by 6.5%. These currents, and those at 300 K below, belong to the constant-width formula. In a real diode Γ_L falls to zero at the emitter band edge, here only 20 meV below the level, so the lower wing of the line is not described accurately. When the layers themselves are solved with the 121 mV drop of part 17 and the same absorption in the well, the zero-temperature loss is about 10% instead of 6.5%.

At temperature Θ the inner integral becomes k_BΘ ln[1 + exp((E_F − E_z)/k_BΘ)]. Differentiating −k_BΘ ln[1 + exp(−(E_z + E_∥ − E_F)/k_BΘ)] with respect to E_∥ returns the Fermi function, which confirms it. At 300 K, with E_F, the level and all widths held fixed, the currents are 7.64 × 10⁴ and 7.24 × 10⁴ A/cm². Dephasing then lowers the current by 5.3%. Holding E_F fixed does not hold the emitter density fixed, so the two temperatures do not describe one doped device.

### 17. The model beside a real diode

GaAs/AlGaAs diodes with wells and barriers a few nanometres thick are real devices. The broadening of 4 meV used here is an assumed value, not one derived from a scattering rate. The fixed level is also a strong assumption. The stored charge, treated as a thin sheet 5.5 and 6.5 nm from two grounded planes, raises the level by e²n_w(5.5 × 6.5/12 nm)/(ε_rε₀), with relative permittivity ε_r = 12.9. With the zero-field widths this is 18 meV, before the charge and potential are made consistent. The voltage drop considered below reduces Γ_L/Γ0 and brings the estimate down to about 8 meV. The thin sheet overstates the shift for these planes: spreading the charge over the well state, and averaging its potential over that state, lowers the two figures to about 12.5 and 6 meV. The shift under bias is thus comparable with Γ. A larger bias is then needed to align the level. The effect on the peak current was not calculated. A uniform voltage drop of 121 mV, meant to bring the level to 20 meV, puts it at 18.45 meV. It changes the coherent height to 0.91 and the width to 1.75 meV. These correspond to Γ_L = 0.61 meV and Γ_R = 1.14 meV, so the right contact now has the larger width. The line area, estimated from height times width for a Lorentzian, rises by 2.5%, but so small a change is particular to this example: the field alters the two contact widths separately, and nothing keeps the area fixed. Nonparabolicity is neglected too. With a rough coefficient α = 0.6 eV⁻¹, the bulk estimate αE² is 0.6 × 0.0755² eV = 3.4 meV, but it does not carry over to a shallow well. If the well mass grows as 1 + αE, the isolated level falls by only about 0.9 meV. The barrier mass also depends on energy, and including this can reverse the sign of the shift.

The probe also simplifies the scattering itself. The optical-phonon energy, about 36 meV, is several times Γ, so phonon emission can produce a separate contribution away from the main line. Scattering can also change the momentum along the layers. A single Lorentzian with a constant Γ_φ describes neither effect. The small loss of current found with constant widths therefore applies only when the contact widths vary little over the broadened line, the emitter supplies most of that line, and the scattering is adequately described by the probe. The numerical output lists the main values used.

Numbers as computed

```
well, left, right barrier: 5.0, 3.0, 4.0 nm
barrier height: 250 meV
masses well, barrier: 0.067, 0.092 m0
isolated-well level: 75.80 meV
probability inside well: 0.8690
resonance energy: 75.51 meV
coherent peak (wave matching): 0.6732
coherent FWHM = Gamma0: 2.3029 meV
Gamma_L, Gamma_R: 1.8097, 0.4931 meV
Gamma_phi: 4.00 meV
hbar/Gamma_phi: 0.1646 ps
Gamma with probe: 6.3029 meV
direct share Gamma0/Gamma: 0.3654
direct peak with probe: 0.0899
total peak with probe, formula: 0.2459
total peak with probe, device: 0.2448
total FWHM with probe, device: 6.3600 meV
absorption ratio L/R, device: 3.6670
Gamma_L/Gamma_R: 3.6697
full area of total line: 2.4350 meV
direct area with probe: 0.8897 meV
crossing offset: 1.9049 meV
window half-width: 20 meV
window area coherent, formula: 2.3458 meV
window area coherent, device: 2.3680 meV
window area dephased, formula: 2.1927 meV
window area dephased, device: 2.2155 meV
lattice test widths L, R: 1.5, 0.6 meV
lattice areas, Gamma_phi = 0, 1, 4, 8 meV: 2.6929, 2.6929, 2.6930, 2.6930 meV
area rule for lattice: 2.6928 meV
probe test mu_L, mu_R from level: 30.0, -50.0 meV
Fermi-probe potential: 13.247 meV
current integral, Fermi probe: 1.47041 meV
current integral, T_tot: 1.47041 meV
counterexample current mismatch: 6.83 %
emitter Fermi level, diode level: 40.0, 20.0 meV
J without tail loss, 0 K: 5.2804e+04 A/cm2
J coherent, dephased, 0 K: 5.0871e+04, 4.7550e+04 A/cm2
J ratio dephased/coherent, 0 K: 0.9347
J coherent, dephased, 300 K: 7.6393e+04, 7.2375e+04 A/cm2
J ratio dephased/coherent, 300 K: 0.9474
aligning bias: 121.1 mV
biased resonance energy: 18.45 meV
biased coherent peak: 0.9084
biased coherent FWHM: 1.7492 meV
line area biased/unbiased: 1.0251
stored sheet density: 4.399e+11 cm^-2
rough relative permittivity: 12.9
level shift by stored charge: 18.38 meV
rough nonparabolicity: 0.6 1/eV
nonparabolic level shift, rough: -3.4 meV
thermal energy at 300 K: 25.85 meV
rough optical-phonon energy: 36 meV
```
